# Transient nucleation lag from the symmetrised Becker-Doering matrix: a numerical check

```python
"""Transient lag of two-dimensional island nucleation (Becker-Doering chain).

Result under test: with the adatom density held at n_1 from t = 0, no clusters
at the start and removal at size N, the exit flux is
    J(t) = J_s * (1 - sum_k a_k exp(-lam_k t)),
    a_k  = product over j != k of lam_j / (lam_j - lam_k),
and the lag is
    theta = sum_k 1/lam_k = (1/J_s) * sum_i c_i u_i (1 - u_i).
Symbols: -lam_k eigenvalues of the rate matrix; c_i constrained equilibrium
population per site; u_i steady population divided by c_i; J_s steady flux.
Lengths inside the rates are in lattice cells, times in seconds.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal

# Rough round inputs, regime of pulsed laser deposition of SrTiO3(001)
temperature = 1000.0        # K
cell = 0.39                 # nm
step_energy = 0.30          # eV per cell edge
diffusivity = 4000.0        # nm^2/s
n1 = 0.02                   # free adatoms (growth units) per site
supersaturation = 9.0
field_radius = 25.0         # nm, outer radius of the diffusion field
terrace = 300.0             # nm
pulse = 10e-6               # s
N_OUT = 30                  # size at which islands are counted

kT = boltzmann * temperature / charge
line = step_energy / kT
ln_s = np.log(supersaturation)
hop = diffusivity / cell**2


def capture(size, radius_nm=field_radius):
    """Diffusion resistance in series with edge attachment."""
    r = np.sqrt(size / np.pi)
    return 1 / (np.log(radius_nm / cell / r) / (2 * np.pi)
                + 1 / (4 * np.sqrt(size)))


def chain(n_out, line=line, ln_s=ln_s, radius_nm=field_radius, lattice=False):
    """Return c, f, g for sizes 1..n_out (g of size 1 is unused)."""
    size = np.arange(1, n_out + 1)
    edge = 2 * np.ceil(2 * np.sqrt(size)) if lattice else 4 * np.sqrt(size)
    log_c = ln_s * (size - 1) - line * (edge - 4)
    f = hop * n1 * capture(size, radius_nm)
    g = np.zeros(n_out)
    g[1:] = f[:-1] * np.exp(log_c[:-1] - log_c[1:])
    return n1 * np.exp(log_c), f, g


def steady(c, f):
    """Steady flux, u_i for sizes 1..N-1, and lag from the double sum."""
    resistance = 1 / (f[:-1] * c[:-1])
    flux = 1 / resistance.sum()
    u = flux * np.cumsum(resistance[::-1])[::-1]
    lag = np.sum(c[1:-1] * u[1:] * (1 - u[1:])) / flux
    return flux, u, lag


def modes(f, g):
    """Decay rates and orthonormal modes of the symmetrised matrix."""
    return eigh_tridiagonal(f[1:-1] + g[1:-1], -np.sqrt(f[1:-2] * g[2:-1]))


def vector_amplitudes(c, f, lam, q, flux):
    return (f[-2] * np.sqrt(c[-2]) * q[-1] * q[0] * f[0] * c[0]
            / (np.sqrt(c[1]) * lam * flux))


def product_amplitudes(lam):
    return np.array([np.prod(np.delete(lam, k) / (np.delete(lam, k) - lam[k]))
                     for k in range(len(lam))])


c, f, g = chain(N_OUT)
J_s, u, lag_sum = steady(c, f)
n_steady = c[1:-1] * u[1:]
lam, q = modes(f, g)
a_vec = vector_amplitudes(c, f, lam, q, J_s)
a_prod = product_amplitudes(lam)
lag_modes = np.sum(1 / lam)


# Original rate equations: sizes 2..N-1 followed by the exit counter
def population_rates(t, y):
    n = np.concatenate(([n1], y[:-1], [0.0]))
    flux = f[:-1] * n[:-1] - g[1:] * n[1:]
    return np.concatenate((flux[:-1] - flux[1:], [flux[-1]]))


dim = N_OUT - 1
base = population_rates(0, np.zeros(dim))
full = np.array([population_rates(0, row) - base for row in np.eye(dim)]).T
raw = full[:-1, :-1]

# Symmetrisation against the matrix read off from the rate equations
root = np.sqrt(c[1:-1])
similar = raw * root[None, :] / root[:, None]
assert np.max(np.abs(similar - similar.T)) < 1e-9 * np.max(np.abs(similar))
raw_eig = np.linalg.eigvals(raw)
assert np.max(np.abs(raw_eig.imag)) < 1e-7 * lam[-1]
eig_error = np.max(np.abs(np.sort(-raw_eig.real) / lam - 1))
assert eig_error < 1e-7

# Amplitudes and lag
assert np.max(np.abs(a_vec - a_prod)) < 1e-5 * np.max(np.abs(a_prod))
assert abs(a_prod.sum() - 1) < 1e-8
assert abs(lag_modes / lag_sum - 1) < 1e-9

# Direct time integration
fractions = np.array([0.5, 1.0, 1.5, 2.0, 3.0])
times = np.append(fractions, 15.0) * lag_modes
run = solve_ivp(population_rates, (0, times[-1]), np.zeros(dim), "Radau",
                t_eval=times, jac=full, rtol=1e-9, atol=1e-16)
assert run.success
source = q[0] * f[0] * n1 / np.sqrt(c[1])
n_modes = np.array([root * (q @ (-np.expm1(-lam * t) / lam * source))
                    for t in times]).T
pop_error = np.max(np.abs(n_modes - run.y[:-1]) / n_steady[:, None])
assert pop_error < 1e-5
flux_direct = f[-2] * run.y[-2] / J_s
flux_modes = np.array([1 - np.sum(a_prod * np.exp(-lam * t)) for t in times])
flux_error = np.max(np.abs(flux_direct - flux_modes))
assert flux_error < 1e-5
lag_direct = times[-1] - run.y[-1, -1] / J_s
assert abs(lag_direct / lag_modes - 1) < 1e-5


# Slowest rate against the barrier-top limit f_* kappa
def barrier_ratio(n_out, line_value, ln_value):
    _, ff, gg = chain(n_out, line_value, ln_value)
    critical = (2 * line_value / ln_value)**2
    kappa = line_value * critical**-1.5
    return modes(ff, gg)[0][0] / (hop * n1 * capture(critical) * kappa)


ratio_100 = barrier_ratio(250, 5.0, 1.0)
ratio_400 = barrier_ratio(900, 10.0, 1.0)
assert abs(ratio_400 - 1) < 0.05
assert abs(ratio_400 - 1) < abs(ratio_100 - 1)

# Dependence on the counting size, and loss of digits
size_table = []
for n_out in (30, 45, 60):
    cc, ff, gg = chain(n_out)
    flux, _, lag = steady(cc, ff)
    ll, qq = modes(ff, gg)
    av, ap = vector_amplitudes(cc, ff, ll, qq, flux), product_amplitudes(ll)
    assert abs(np.sum(1 / ll) / lag - 1) < 1e-8
    size_table.append((n_out, lag, flux, np.abs(ap).sum(),
                       abs(av.sum() - 1), abs(ap.sum() - 1)))
assert abs(size_table[2][2] / size_table[0][2] - 1) < 1e-3
assert size_table[2][3] > 10 * size_table[0][3]

# Neglected effects: adatoms consumed by clusters and lost to terrace steps
TOP = 300
_, f_long, g_long = chain(TOP)
sizes = np.arange(1, TOP + 1)
step_time = terrace**2 / (np.pi**2 * diffusivity)


def nonlinear_run(consume, lose):
    def rates(t, n):
        flux = f_long[:-1] * n[0] / n1 * n[:-1] - g_long[1:] * n[1:]
        out = np.zeros(TOP)
        out[1:] = flux
        out[1:-1] -= flux[1:]
        out[0] = (-consume * (flux[0] + flux.sum())
                  - lose * (n[0] - n1 / supersaturation) / step_time)
        return out

    def jacobian(t, n):
        # rates are quadratic, so a central difference has no truncation error
        d = 0.01
        return np.array([(rates(t, n + d * row) - rates(t, n - d * row))
                         / (2 * d) for row in np.eye(TOP)]).T

    start = np.zeros(TOP)
    start[0] = n1
    result = solve_ivp(rates, (0, 3 * lag_modes), start, "BDF",
                       jac=jacobian, rtol=1e-6, atol=1e-13)
    assert result.success
    return result.y[:, -1]


held = nonlinear_run(0, 0)
eaten = nonlinear_run(1, 0)
both = nonlinear_run(1, 1)
assert abs(np.sum(sizes * eaten) / n1 - 1) < 1e-5
islands = [x[N_OUT - 1:].sum() for x in (held, eaten, both)]
assert islands[0] > islands[1] > islands[2] > 0

c_w, f_w, _ = chain(N_OUT, radius_nm=2 * field_radius)
lag_wide = steady(c_w, f_w)[2]
c_l, f_l, _ = chain(N_OUT, lattice=True)
J_lat, _, lag_lat = steady(c_l, f_l)

critical = (2 * line / ln_s)**2
barrier = -np.log(c.min() / n1)
per_cm2 = 1e14 / cell**2

print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"cell {cell} nm, step energy {step_energy:.2f} eV per edge")
print(f"diffusivity {diffusivity:.0f} nm^2/s, D/cell^2 {hop:.4e} 1/s")
print(f"free coverage {n1} per site, supersaturation {supersaturation:.0f}")
print(f"diffusion field radius {field_radius:.0f} nm, terrace {terrace:.0f} nm")
print(f"step energy/kT {line:.4f}, ln supersaturation {ln_s:.4f}")
print(f"critical size, continuous {critical:.2f} units")
print(f"size of smallest c_i {np.argmin(c) + 1}, -ln(c_min/n1) {barrier:.3f}")
print(f"counting size N {N_OUT}, number of modes {len(lam)}")
print(f"f at size 10: {f[9]:.2f} 1/s, g at size 10: {g[9]:.2f} 1/s")
print(f"steady flux {J_s:.4e} per site per s = {J_s*per_cm2:.3e} cm^-2 s^-1")
print("slowest four decay rates (1/s):", *[f"{x:.3f}" for x in lam[:4]])
print(f"fastest decay rate {lam[-1]:.1f} 1/s")
print("first four flux amplitudes:", *[f"{x:.4f}" for x in a_prod[:4]])
print(f"lag, sum of 1/lambda {1e3*lag_modes:.6f} ms")
print(f"lag, double sum {1e3*lag_sum:.6f} ms")
print(f"lag, time integration {1e3*lag_direct:.6f} ms")
print(f"slowest relaxation time {1e3/lam[0]:.4f} ms")
print(f"share of lag from slowest mode {1/lam[0]/lag_modes:.4f}")
print(f"share of lag from slowest four {np.sum(1/lam[:4])/lag_modes:.4f}")
for x, m, d in zip(fractions, flux_modes, flux_direct):
    print(f"t/lag {x:.1f}: J/J_s modes {m:.6f}, direct {d:.6f}")
print(f"largest population error / steady value {pop_error:.1e}")
print(f"largest error of J/J_s {flux_error:.1e}")
print(f"largest relative eigenvalue difference {eig_error:.1e}")
print(f"slowest rate / barrier-top limit, example "
      f"{barrier_ratio(N_OUT, line, ln_s):.4f}")
print(f"same ratio, critical size 100: {ratio_100:.4f}, 400: {ratio_400:.4f}")
for n_out, lag, flux, total, ev, ep in size_table:
    print(f"N {n_out}: lag {1e3*lag:.3f} ms, J_s {flux:.5e} per site per s")
    print(f"  sum|a| {total:.3e}, error of sum a: vectors {ev:.1e}, "
          f"product {ep:.1e}")
print(f"distance diffused in lag {np.sqrt(4*diffusivity*lag_modes):.2f} nm")
print(f"lag ratio, field radius doubled {lag_wide/lag_modes:.4f}")
print(f"lattice perimeter: lag ratio {lag_lat/lag_modes:.4f}, "
      f"J_s ratio {J_lat/J_s:.4f}")
print(f"pulse {1e6*pulse:.0f} us, pulse/lag {pulse/lag_modes:.2e}")
print(f"adatom loss time to steps {step_time:.3f} s, "
      f"over lag {step_time/lag_modes:.2f}")
print(f"steady clusters per adatom {n_steady.sum()/n1:.4f}")
print(f"units in steady clusters per adatom "
      f"{np.sum(np.arange(2, N_OUT)*n_steady)/n1:.4f}")
print(f"islands of size >= N at 3 lags, n_1 held {islands[0]:.3e} per site")
print(f"  ratio with depletion by clusters {islands[1]/islands[0]:.4f}")
print(f"  ratio with depletion and step loss {islands[2]/islands[0]:.4f}")
print(f"adatoms left at 3 lags: depletion {eaten[0]/n1:.4f}, "
      f"with step loss {both[0]/n1:.4f} of n_1")
print("every check passed")
```

Output:

```
temperature 1000 K, kT 0.08617 eV
cell 0.39 nm, step energy 0.30 eV per edge
diffusivity 4000 nm^2/s, D/cell^2 2.6298e+04 1/s
free coverage 0.02 per site, supersaturation 9
diffusion field radius 25 nm, terrace 300 nm
step energy/kT 3.4814, ln supersaturation 2.1972
critical size, continuous 10.04 units
size of smallest c_i 10, -ln(c_min/n1) 10.336
counting size N 30, number of modes 28
f at size 10: 810.33 1/s, g at size 10: 846.14 1/s
steady flux 6.9653e-05 per site per s = 4.579e+10 cm^-2 s^-1
slowest four decay rates (1/s): 71.977 125.577 184.021 260.193
fastest decay rate 19493.1 1/s
first four flux amplitudes: 20.6674 -97.0555 218.8628 -343.9675
lag, sum of 1/lambda 49.049804 ms
lag, double sum 49.049804 ms
lag, time integration 49.049804 ms
slowest relaxation time 13.8934 ms
share of lag from slowest mode 0.2833
share of lag from slowest four 0.6347
t/lag 0.5: J/J_s modes 0.034779, direct 0.034779
t/lag 1.0: J/J_s modes 0.574375, direct 0.574375
t/lag 1.5: J/J_s modes 0.905530, direct 0.905530
t/lag 2.0: J/J_s modes 0.982697, direct 0.982697
t/lag 3.0: J/J_s modes 0.999481, direct 0.999481
largest population error / steady value 3.3e-10
largest error of J/J_s 3.3e-10
largest relative eigenvalue difference 2.1e-14
slowest rate / barrier-top limit, example 0.8113
same ratio, critical size 100: 0.9734, 400: 0.9947
N 30: lag 49.050 ms, J_s 6.96528e-05 per site per s
  sum|a| 1.436e+04, error of sum a: vectors 1.6e-12, product 2.0e-12
N 45: lag 71.685 ms, J_s 6.96527e-05 per site per s
  sum|a| 3.667e+07, error of sum a: vectors 9.3e-10, product 2.2e-16
N 60: lag 90.877 ms, J_s 6.96527e-05 per site per s
  sum|a| 3.754e+11, error of sum a: vectors 0.0e+00, product 4.6e-05
distance diffused in lag 28.01 nm
lag ratio, field radius doubled 1.1846
lattice perimeter: lag ratio 15.3980, J_s ratio 0.0178
pulse 10 us, pulse/lag 2.04e-04
adatom loss time to steps 2.280 s, over lag 46.48
steady clusters per adatom 0.0324
units in steady clusters per adatom 0.0736
islands of size >= N at 3 lags, n_1 held 6.755e-06 per site
  ratio with depletion by clusters 0.4389
  ratio with depletion and step loss 0.3447
adatoms left at 3 lags: depletion 0.9293, with step loss 0.8861 of n_1
every check passed
```
